# Spin noise line shape in a tuned circuit

## Premises and conventions

- A closed series loop contains a coil of inductance $L$, a capacitance $C$ and a resistance $R$. The capacitor voltage is read by an amplifier that draws no current and adds no noise.
- The sample has volume $V$ and $N$ independent spins 1/2 with $\gamma>0$, in a field $B_0$ along $z$; $\omega_0=\gamma B_0$. The coil makes a uniform field $\beta I$ along $x$ in the sample.
- Transverse magnetisation obeys the Bloch equations with $\lambda_0=1/T_2$. $M_z$ stays constant during the measurement.
- Resistor and sample have the same temperature $T$, with $\hbar\omega_0\ll k_BT$.
- Complex amplitudes multiply $e^{+i\omega t}$. The offset is $\Delta=\omega-\omega_0$, with $|\Delta|,\lambda_0\ll\omega_0$. Slowly varying prefactors are taken at $\omega_0$.
- Spectral densities are one-sided, per hertz. $W$ denotes that of the loop current. The capacitor voltage has density $W/(\omega_0C)^2$, hence the same line shape.

## 1. Impedance with spins

A current amplitude $I$ gives the field amplitude $b=\beta I$. The linear Bloch equations $\dot{\mathbf M}=\gamma\mathbf M\times\mathbf B$, with transverse relaxation, become

$$(\lambda_0+i\omega)M_x-\omega_0M_y=0,\qquad (\lambda_0+i\omega)M_y+\omega_0M_x=\gamma M_z b .$$

Eliminate $M_y$ and split into partial fractions:

$$M_x=\frac{\omega_0\,\gamma M_z b}{(\lambda_0+i\omega)^2+\omega_0^2}
=\frac{\gamma M_z b}{2i}\left[\frac1{\lambda_0+i\Delta}-\frac1{\lambda_0+i(\omega+\omega_0)}\right].$$

Near resonance the first term is kept. By reciprocity the sample's flux through the coil is $\beta VM_x$, which adds the voltage $i\omega\beta VM_x$. Division by $I$ gives the spin impedance

$$Z_s=\frac{R\lambda_r}{\lambda_0+i\Delta},\qquad \lambda_r=\frac{\omega_0\beta^2V\gamma M_z}{2R}.$$

The empty loop has the impedance $R(1+ix)$. With $\omega_c=1/\sqrt{LC}$ and $Q=\omega_cL/R$,

$$x=\frac{\omega L-1/(\omega C)}{R}=Q\left(\frac{\omega}{\omega_c}-\frac{\omega_c}{\omega}\right).$$

Take $x$ at $\omega_0$, as a constant across the line. It is positive when the circuit is tuned below the spins. Altogether

$$Z=R\left[1+ix+\frac{\lambda_r}{\lambda_0+i\Delta}\right].\tag{1}$$

A free oscillation of the coupled system needs $Z=0$, so $i\Delta=-\lambda_0-\lambda_r/(1+ix)$. For $x=0$ the circuit therefore adds $\lambda_r$ to the decay rate: $\lambda_r=1/\tau_r$ is the radiation damping rate of the tuned circuit.

## 2. Noise sources

**Resistor.** Nyquist's theorem for $\hbar\omega_0\ll k_BT$ gives the voltage density $4k_BTR$.

**Spins.** Let $\mu_x=VM_x$ be the total transverse moment at zero current. Both the equilibrium state and the saturated state (equal populations) are products of one-spin states without transverse mean. Cross terms between spins vanish, and $\sigma_x^2=1$ for each spin, so

$$\langle\mu_x^2\rangle=N\left(\frac{\gamma\hbar}{2}\right)^2$$

whatever the polarisation. By the regression theorem, taken with the Bloch equations, the symmetrised correlation is

$$C(t)=N\left(\frac{\gamma\hbar}{2}\right)^2e^{-\lambda_0|t|}\cos\omega_0t .$$

The $\sigma_y$ part of the precessing spin drops out because $\sigma_x\sigma_y+\sigma_y\sigma_x=0$. The moment's density is $4\int_0^\infty C(t)\cos\omega t\,dt$. Write the product of cosines as half the sum of cosines at $\omega-\omega_0$ and $\omega+\omega_0$, and keep the resonant part:

$$S_\mu=2N\left(\frac{\gamma\hbar}{2}\right)^2\frac{\lambda_0}{\lambda_0^2+\Delta^2}.$$

The induced voltage has density $S_e=\omega_0^2\beta^2S_\mu$.

To express it by a damping rate, use the equilibrium moment

$$VM_0=N\frac{\gamma\hbar}{2}\tanh\frac{\hbar\omega_0}{2k_BT}\simeq\frac{N\gamma\hbar^2\omega_0}{4k_BT}.$$

Let $\lambda_r^0$ be $\lambda_r$ at $M_z=M_0$. Then

$$4k_BTR\lambda_r^0=2k_BT\,\omega_0\beta^2\gamma VM_0=\tfrac12N\omega_0^2\beta^2\gamma^2\hbar^2,$$

which is the prefactor of $S_e$. Hence

$$S_e=4k_BTR\,\frac{\lambda_r^0\lambda_0}{\lambda_0^2+\Delta^2}.\tag{2}$$

Saturation changes $\lambda_r$ in (1), but leaves $\lambda_r^0$ in (2).

## 3. Current noise

The resistor noise and the free spin fluctuations are independent, so their densities add. Both drive the current through $Z$:

$$W=\frac{4k_BT}{R}\;\frac{1+\dfrac{\lambda_r^0\lambda_0}{\lambda_0^2+\Delta^2}}{\left|1+ix+\dfrac{\lambda_r}{\lambda_0+i\Delta}\right|^2}.\tag{3}$$

Far from the line this tends to

$$W_c=\frac{4k_BT}{R(1+x^2)} .$$

### Saturated sample

Here $M_z=0$, so $\lambda_r=0$ and the denominator of (3) is $1+x^2$:

$$\boxed{\frac{W}{W_c}=1+\frac{\lambda_r^0\lambda_0}{\lambda_0^2+\Delta^2}}\tag{4}$$

This is a bump centred at $\Delta=0$. Relative to $W_c$ it does not depend on the detuning.

### Sample at equilibrium

Now $\lambda_r=\lambda_r^0$. The numerator of (3) equals $\mathrm{Re}\,Z/R$, so

$$W=4k_BT\,\frac{\mathrm{Re}\,Z}{|Z|^2}=4k_BT\,\mathrm{Re}\frac1Z ,$$

the Nyquist current noise of the whole loop.

**Tuned circuit, $x=0$.** With $\lambda=\lambda_0+\lambda_r$,

$$\frac{W}{W_c}=\mathrm{Re}\frac{\lambda_0+i\Delta}{\lambda+i\Delta}=\frac{\lambda_0\lambda+\Delta^2}{\lambda^2+\Delta^2},$$

and since $\lambda_0=\lambda-\lambda_r$,

$$\boxed{\frac{W}{W_c}=1-\frac{\lambda_r\lambda}{\lambda^2+\Delta^2}}\tag{5}$$

This is a dip. Integrated over $\Delta$, the dip has area $-\pi\lambda_r$ and the bump (4) has area $+\pi\lambda_r^0$: equal magnitudes, opposite signs.

**Detuned circuit.** Define

$$\kappa'=\frac{\lambda_r}{1+x^2},\quad \kappa''=x\kappa',\quad g=\lambda_0+\kappa',\quad u=\Delta-\kappa''.$$

Then $\lambda_r/(1+ix)=\kappa'-i\kappa''$, and (1) gives

$$\frac RZ=\frac{1}{1+ix}\left[1-\frac{\kappa'-i\kappa''}{g+iu}\right].$$

Multiply by $1+x^2$ and take the real part. The first term gives 1. In the second, $(1-ix)(\kappa'-i\kappa'')=\kappa'(1-ix)^2$ and

$$\mathrm{Re}\left[(1-x^2-2ix)(g-iu)\right]=(1-x^2)g-2xu .$$

Therefore

$$\boxed{\frac{W}{W_c}=1-\kappa'\,\frac{(1-x^2)g-2xu}{g^2+u^2}}\tag{6}$$

For $x=0$ this is (5). For $x\neq0$ the term odd in $u$ makes the line asymmetric.

## 4. Extrema of the detuned line

Put $u=g\tan\theta$ and $x=\tan\varphi$. The subtracted term in (6) becomes

$$\frac{\kappa'}{2g}\left[1-x^2+(1+x^2)\cos(2\theta+2\varphi)\right].$$

It is largest at $\theta=-\varphi$, where $u=-xg$. For $x\ne0$ it is smallest where the cosine is $-1$, so $u=g/x$. Insert these values and return to $\Delta=u+x\kappa'$:

$$\Delta_{\min}=-x\lambda_0,\qquad \frac{W_{\min}}{W_c}=1-\frac{\kappa'}g=\frac{\lambda_0}{\lambda_0+\kappa'},\tag{7}$$

$$\Delta_{\max}=x\kappa'+\frac{\lambda_0+\kappa'}{x},\qquad \frac{W_{\max}}{W_c}=1+\frac{x^2\kappa'}{\lambda_0+\kappa'}.\tag{8}$$

The minimum and the maximum lie on opposite sides of $\omega_0$.

## 5. Illustration: $^{19}$F in hexafluorobenzene, slightly detuned probe

The sample is modelled as a single $^{19}$F line of independent spins 1/2. The spin frequency is set to 500 MHz and the circuit is tuned 0.3 MHz below it, at 300 K. Assumed model parameters are $Q=$ 250, $T_2=$ 0.1 s and an equilibrium radiation damping time $\tau_r=$ 25 ms. The results are those of this model.

The rates are $\lambda_0=$ 10 s⁻¹ and $\lambda_r^0=$ 40 s⁻¹. The detuning parameter is

$x=Q(\omega_0/\omega_c-\omega_c/\omega_0)=$ 0.300,

which gives $\kappa'=$ 36.7 s⁻¹. Equations (4), (7) and (8) then yield:

| Feature | $\Delta/2\pi$ (Hz) | $W/W_c$ |
|---|---:|---:|
| Equilibrium, minimum | −0.478 | 0.214 |
| Equilibrium, maximum | 26.5 | 1.07 |
| Saturated, maximum | 0 | 5 |

Two premises can be checked with these values. The ratio $\hbar\omega_0/k_BT$ is 8.0 × 10⁻⁵, and $x$ changes by 2.7 × 10⁻⁵ from $\omega_0$ to the equilibrium maximum. Both are far below 1.

At equilibrium the model line is a dip to 0.214 of the off-line noise, with a weak maximum on its high-frequency side. After saturation the same spins give a symmetric bump that rises to 5 times the off-line noise.